# Sinc-DVR levels and tunnelling splitting in an asymmetric proton well

## 1. A converged gap can hide a wrong splitting

Take a proton in a double well with a bias of 10 meV between the two sides. On a centred grid of spacing 0.013 nm, the gap between its two lowest levels is wrong by 0.3%. The tunnelling splitting taken from the same eigenvectors is wrong by 12%. If the bias is removed and the grid shifted by a quarter of its spacing, the gap comes out as 1.62 meV instead of 0.565 meV. The grid has made two equal wells unequal.

Two things are therefore needed: a definition of the splitting that survives asymmetry, and an error estimate that says when the grid is fine enough.

## 2. Model and definitions

A proton of mass $m$ moves in one dimension between two fixed heavy atoms, in the potential

$$V(x)=B\left[\left(\frac{x}{a}\right)^2-1\right]^2+\frac{\varepsilon x}{2a},\qquad C=\frac{\hbar^2}{2m},\qquad H=-C\frac{d^2}{dx^2}+V .$$

The nominal bias $\varepsilon$ is the difference of the linear term between $x=a$ and $x=-a$; for $\varepsilon>0$ the left well is lower. At $\varepsilon=0$ the curvature at the minima is $V''(\pm a)=8B/a^2$. Since $\omega^2=V''/m$, the well quantum is

$$\hbar\omega=\sqrt{2CV''}=\frac{\sqrt{16BC}}{a}.$$

Let $G=E_1-E_0$ be the gap at any bias, and let $\Delta$ be its value at $\varepsilon=0$. Only $\Delta$ is a pure tunnelling splitting.

To connect them, project $H$ on the symmetric well's lowest pair $|g\rangle,|e\rangle$. These have opposite parity, so $x_{gg}=x_{ee}=0$; choose signs so that $x_{ge}>0$. Apart from a constant,

$$H_2=\frac12\left(-\Delta\,\sigma_z+b\,\sigma_x\right),\qquad b=\frac{\varepsilon x_{ge}}{a},$$

because the off-diagonal element is $(\varepsilon/2a)x_{ge}=b/2$. Squaring the bracket gives $\Delta^2+b^2$, as the cross terms anticommute. Hence

$$G^2=\Delta^2+b^2. \tag{1}$$

Now write $H_2=-(G/2)\,\mathbf n\cdot\boldsymbol\sigma$ with $\mathbf n=(-b/G,0,\Delta/G)$. The lower state has spin along $\mathbf n$ and the upper one against it, so $(\sigma_x)_{00}=-b/G$ and $(\sigma_x)_{11}=b/G$. From $\sigma_x^2=1$ follows $(\sigma_x)_{00}^2+|(\sigma_x)_{01}|^2=1$, and therefore $|(\sigma_x)_{01}|=\Delta/G$. In this pair $x=x_{ge}\sigma_x$, which gives

$$x_{11}-x_{00}=\frac{2x_{ge}b}{G},\qquad 2|x_{01}|=\frac{2x_{ge}\Delta}{G}.$$

The squares of these two sum to $4x_{ge}^2$. Dividing the second by the root of that sum leaves $\Delta/G$:

$$\Delta=G\,\frac{2|x_{01}|}{\sqrt{(x_{11}-x_{00})^2+4x_{01}^2}}. \tag{2}$$

Everything on the right can be computed at the working bias. Equation (2) is exact for two states and approximate for the full well. Reflection $x\to-x$ exchanges $\varepsilon$ and $-\varepsilon$ and leaves the right side unchanged, so its deviation from $\Delta$ starts at order $\varepsilon^2$.

## 3. The sinc representation

Functions whose wavenumbers satisfy $|k|<K=\pi/h$ have a basis centred on the nodes $x_j=jh+s$:

$$\varphi_j(x)=\frac{\sqrt h}{2\pi}\int_{-K}^{K}e^{ik(x-x_j)}dk=\frac{1}{\sqrt h}\,\frac{\sin[\pi(x-x_j)/h]}{\pi(x-x_j)/h}.$$

The Fourier amplitude of $\varphi_j$ is $\sqrt{h/2\pi}\,e^{-ikx_j}$. The overlap is therefore $(h/2\pi)\int_{-K}^{K}e^{ik(j-l)h}dk=\delta_{jl}$. The kinetic energy multiplies the integrand by $Ck^2$:

$$T_{jl}=\frac{Ch}{2\pi}\int_{-K}^{K}k^2\cos(knh)\,dk,\qquad n=j-l.$$

For $n=0$ the integral is $2K^3/3$, so $T_{jj}=C\pi^2/(3h^2)$. For $n\neq0$, two integrations by parts give the antiderivative

$$\frac{k^2\sin(knh)}{nh}+\frac{2k\cos(knh)}{(nh)^2}-\frac{2\sin(knh)}{(nh)^3}.$$

The sines vanish at $k=\pm K$ because $Knh=n\pi$, and the middle term contributes $4K(-1)^n/(nh)^2$. Thus

$$T_{jl}=\frac{2C(-1)^{j-l}}{h^2(j-l)^2}\quad(j\ne l),\qquad V_{jl}\approx V(x_j)\,\delta_{jl}. \tag{3}$$

The diagonal potential is an approximation, and it cannot be read as a good quadrature of the true matrix elements. Each $\varphi_j$ falls as $1/|x|$, so $\varphi_j\varphi_l x^4$ grows as $x^2$ and its integral diverges. The variational theorem therefore gives no protection in $h$, and a level may lie below its true value.

## 4. Error from the spacing

**A ring in wavenumber.** For an infinite grid with eigenvector $c_j$, define $\tilde c(k)=\sqrt{h/2\pi}\sum_jc_je^{-ikx_j}$. Multiplying $c_j$ by $x_j$ is the same as applying $i\,d/dk$ to $\tilde c$. The numbers $T_{jl}$ are the Fourier coefficients of $Ck^2$ on $|k|<K$. The matrix problem is therefore

$$\left[Ck^2+V\!\left(i\frac{d}{dk}\right)\right]\tilde c=E\tilde c,\qquad \tilde c(k+2K)=e^{-2iKs}\tilde c(k),$$

with $Ck^2$ repeated periodically outside $|k|<K$. The true problem has the same equation on the whole line, but with a single parabola $Ck^2$. The spacing error is thus the effect of tunnelling from the valley at $k=0$ to its copies at $\pm2K$.

**Its size.** Treat this semiclassically for a state in the left well. Let $x(k)$ solve $V(x)=E-Ck^2$. Near the left well there are two roots, $c(k)\pm r(k)$. They are real in the allowed range of $k$ and complex conjugates outside it, where $|r|=|\mathrm{Im}\,x|$. The mean $c$ gives only a phase factor $e^{-i\int c\,dk}$, which joins the boundary phase to make

$$\theta=-2Ks+2\int_0^Kc\,dk .$$

Let $W=\int r\,dk$ across one valley, and let

$$S=2\int_0^K|\mathrm{Im}\,x|\,dk$$

be the decay exponent between neighbouring valleys. I assume simple turning points, no mixing with the right-hand roots, $e^{-S}\ll1$, and a negligible effect of the kink of the repeated parabola at $K$.

At a turning point the standard connection rules join $2\cos u$ in the valley to the wave decaying into the barrier, and $-\sin u$ to the growing one. Here $u$ is the phase distance from the turning point minus $\pi/4$, and a common slowly varying amplitude is dropped. Let the valley wave be $2\alpha\cos u_R-\beta\sin u_R$ at its right edge. For the lowest state put $W=\pi/2+\delta$, so that $u_R=\delta-u_L$. To first order in the small quantities $\delta$ and $\beta$, the same wave is

$$2\alpha\cos u_L+(2\alpha\delta+\beta)\sin u_L .$$

Its coefficients at the left edge are thus $\alpha_L=\alpha$ and $\beta_L=-(2\alpha\delta+\beta)$. Across the barrier, the wave decaying from one side is the wave growing from the other, reduced by $e^{-S}$. The next valley carries the phase $e^{i\theta}$, so

$$e^{i\theta}\beta_L=\alpha e^{-S},\qquad \beta=e^{-S}e^{i\theta}\alpha_L=e^{-S}e^{i\theta}\alpha .$$

Inserting $\beta_L$ gives $2\delta=-e^{-S}(e^{-i\theta}+e^{i\theta})$, or $\delta=-e^{-S}\cos\theta$. The closed orbit has area $2W=\oint x\,dk$, whose energy derivative is the period divided by $\hbar$. Approximating the period by that of small oscillations makes this $2\pi/(\hbar\omega)$. Hence $dW/dE=\pi/(\hbar\omega)$ and

$$\delta E=-A\cos\theta,\qquad A=\frac{\hbar\omega}{\pi}\exp\left[-2\int_0^K|\mathrm{Im}\,x(k)|\,dk\right]. \tag{4}$$

The error shrinks faster than exponentially in $1/h$: at large $k$ the quartic term gives $|\mathrm{Im}\,x|\propto\sqrt k$, so $S$ grows as $h^{-3/2}$ in the limit of small $h$. At the spacings used below it grows faster, roughly as $h^{-2}$, because the allowed range of $k$ contributes nothing to $S$. Its sign depends on where the nodes lie relative to the well. One refinement that happens to change little is therefore weak evidence of convergence.

**A spurious bias.** For equal wells the integral of $c$ has opposite signs on the two sides. With $\Phi=2\int_0^K|c|\,dk$, the level errors are

$$\delta E_L=-A\cos(2Ks+\Phi),\qquad \delta E_R=-A\cos(2Ks-\Phi),$$

and their difference is

$$\delta E_L-\delta E_R=2A\sin(2Ks)\sin\Phi. \tag{5}$$

It vanishes on a centred grid, $s=0$, and is largest in $s$ at $s=h/4$, where $2Ks=\pi/2$. This false bias enters the gap as $b$ does in equation (1). A safe condition against this bias is $A\ll\Delta$; smallness of $A$ compared with the level energies is not enough. Equations (4) and (5) do not give the error of $\Delta$ itself on a centred grid; in the example below that error is found numerically to stay well below $A$.

## 5. Error from the box

Keeping only nodes with $|j|\le N$ deletes rows and columns of the larger grid's matrix. The ground level is the minimum of the energy quotient, and the smaller grid searches a subset of the vectors. For higher levels the min–max principle gives the same ordering. At fixed $h$ and $s$, enlarging the box can therefore only lower each level or leave it unchanged. The box error of each level has one sign; its spacing error does not. The gap $G$ is a difference of levels, so its box error can have either sign, and a shifted grid in a tight box adds a false bias of its own because the box is then lopsided.

## 6. A proton between two oxygen atoms

The example is a proton shared by two oxygen atoms in amorphous SiO$_2$. Rough parameters are $2a=0.08$ nm, $B=0.5$ eV and a site asymmetry of 50 meV, modelled by the linear term. An opposing oxide field of 5 MV/cm, or 0.5 V/nm, changes the bias of a unit charge by $0.5\times0.08=0.040$ eV, leaving $\varepsilon=10$ meV. With $C=2.075\times10^{-5}$ eV nm$^2$,

$$\hbar\omega=\frac{\sqrt{16\times0.5\times2.075\times10^{-5}}}{0.04}\ \text{eV}=0.322\ \text{eV}.$$

At $h=0.004$ nm and half-box 0.10 nm, the four lowest levels are 0.1491, 0.1585, 0.4103 and 0.4359 eV. An independent calculation with 110 oscillator functions, whose polynomial matrix elements are exact, agrees to within rounding error, a few times $10^{-15}$ eV. This confirms the numerical solution of the model, not the model itself.

The main results are

- $G=9.315$ meV $=3.423\times10^{-4}$ hartree at the working bias;
- $\Delta=0.565$ meV $=2.08\times10^{-5}$ hartree at resonance.

Equation (1) can be followed by hand. The symmetric pair has $x_{ge}/a=0.9298$, so $b=9.298$ meV and $\sqrt{9.298^2+0.565^2}=9.315$ meV. Tunnelling adds only 0.017 meV to the gap. At fixed $b$, differentiating (1) gives $d\Delta=(G/\Delta)\,dG$: an absolute error in $G$ is magnified 16 times, and a relative error $(G/\Delta)^2\approx270$ times, if $\Delta$ is sought by subtraction.

Equation (2) gives 0.5656 meV at this bias, 0.15% above the resonant value. At 25 and 50 meV it gives 0.570 and 0.587 meV. The excesses, 0.00085, 0.0054 and 0.022 meV, grow nearly as $\varepsilon^2$, as the reflection argument requires. The two-state picture fails when the bias brings the ground state of one well near an excited state of the other, here at a bias of roughly 0.3 eV: the two lowest pairs of the symmetric well lie 0.27 eV apart, and the wells are offset by about $0.93\,\varepsilon$. Equation (2) loses accuracy well before that: at a bias of 0.15 eV it is already about 45% too high.

## 7. Reading the convergence

On centred grids at 10 meV bias, the signed errors in meV are:

| $h$ (nm) | $E_0$ | $G$ | $\Delta$ from (2) |
|---|---:|---:|---:|
| 0.016 | 5.19 | −0.035 | −0.092 |
| 0.013 | −0.249 | −0.027 | −0.068 |
| 0.010 | 0.0068 | −0.00076 | −0.00065 |
| 0.008 | $3.9\times10^{-5}$ | $1.1\times10^{-6}$ | $-5.5\times10^{-7}$ |

The errors in $\Delta$ are measured from the converged value of (2) at the same bias. In the first row $E_0$ is wrong by 5 meV and $G$ by only 0.035 meV. Equation (5) suggests why: centring nearly cancels the difference between the two wells' errors. The splitting is still wrong by 16%.

Equation (4) was tested by taking the largest $|E_0|$ error over eight grid shifts. For $h=0.012$, 0.010 and 0.008 nm the measured values are $3.01\times10^{-4}$, $1.42\times10^{-5}$ and $7.08\times10^{-8}$ eV. The predictions are $2.73\times10^{-4}$, $1.35\times10^{-5}$ and $6.79\times10^{-8}$ eV, low by 4 to 9% with no fitted constant. Resolved over 32 shifts, the part of the error that oscillates with $s$ is only 2 to 4% larger than $A$, and its phase agrees with $\theta$ to about 1°. The error also holds a small negative offset, 8, 5 and 3% of $A$ at the three spacings and independent of the shift, which (4) does not contain and which adds to the largest $|E_0|$ error. Errors of both signs occurred at each spacing. At $h=0.010$ nm the cutoff energy $CK^2$ is 2.05 eV, four times the barrier, and $A$ is about 2.5% of $\Delta$.

For the symmetric well, a shift of $h/4$ gives gaps of 1.15, 1.62 and 0.570 meV at $h=0.014$, 0.013 and 0.012 nm. The last is close to the true 0.565 meV although $A$ is still about half of $\Delta$. Equation (5) explains this: integrating the mean root $c(k)$ gives $\sin\Phi\approx-0.11$ at this spacing, so the false bias is only about 0.06 meV. The case shows why one shifted grid at one spacing does not suffice.

At $h=0.004$ nm, half-boxes of 0.056, 0.064 and 0.072 nm raise $E_0$ by $6.6\times10^{-3}$, $2.1\times10^{-4}$ and $1.1\times10^{-6}$ eV. The procedure is then:

1. Choose $h$ from (4) so that $A\ll\Delta$, and refine it.
2. Enlarge the box at fixed $h$.
3. Shift the grid by about $h/4$. A shift of $h/2$ is no test of the false bias, since $\sin(2Ks)$ vanishes there too.
4. Accept $\Delta$ when all three changes are below the required error.

Here, at $h=0.004$ nm, widening the half-box from 0.10 to 0.12 nm or shifting the grid by $0.3h$ changes $\Delta$ by no more than rounding error; the relative differences in the output, $4\times10^{-12}$ and $2\times10^{-13}$, are double-precision noise.

## 8. What the digits mean in an oxide

Numerical convergence far exceeds the accuracy of the model. The leading tunnelling exponent, taken at the energy of the well bottoms, is

$$\int_{-a}^{a}\sqrt{\frac{V}{C}}\,dx=\sqrt{\frac BC}\int_{-a}^{a}\left(1-\frac{x^2}{a^2}\right)dx=\frac{4a}{3}\sqrt{\frac BC}=8.3 .$$

It is proportional to $a$. Lengthening the separation by 0.01 nm at fixed barrier lowers $\Delta$ to 0.19 meV. Raising the barrier by 0.05 eV at fixed separation, a trial allowance for transverse zero-point motion, gives 0.41 meV. Letting the oxygen pair recoil as a rigid unit gives 0.64 meV. The barrier itself depends strongly on the electronic-structure method: for H$_5$O$_2^+$ with a fixed frame, oxygen atoms 0.28 nm apart and a 6-31G** basis, Hartree–Fock gives about 0.57 eV with minima 0.079 nm apart, and MP2 about 0.32 eV with minima 0.071 nm apart. The MP2 values lower the exponent from 8.3 to about 5.9. The parameters support at best the order of magnitude of $\Delta$.

For a unit charge the field cancels the site asymmetry at $0.050/0.08=0.625$ V/nm, or 6.25 MV/cm, below a rough breakdown field of 10 MV/cm. The bias term $b$ equals $\Delta$ at $\Delta/(2x_{ge})$, only 0.08 MV/cm away from resonance. If the proton felt the full Lorentz local field, with factor 1.97, the bias at 5 MV/cm would be −29 meV instead of 10 meV. The unit charge is also an assumption: the electrons shift along with the proton, so the effective charge can be well above one (for H$_5$O$_2^+$ with a fixed frame and oxygen atoms 0.28 nm apart, the dipole change per displacement between the two sites is about 1.8 in Hartree–Fock and 1.7 in B3LYP, shifting by up to 0.1 with basis and frame geometry), and all these fields scale inversely with it. The model thus cannot predict the resonance field of a particular site. At 300 K, $kT=25.9$ meV, and the two lowest levels hold 59% and 41% of the population.

In a real oxide, sites differ widely in barrier and distance. The model's well quantum is well below the roughly 0.45 eV of a free hydroxyl stretch, so it describes a hydrogen-bonded proton, not a free hydroxyl group. Another strong assumption is the fixed lattice. Let one lattice mode of quantum $\hbar\Omega$ and lowering operator $\hat b$ have minima displaced by $g$ between the two proton sites, with relaxation energy $\lambda=g^2\hbar\Omega$. Tunnelling must then also carry the displacement operator $e^{Q}$, $Q=g(\hat b^\dagger-\hat b)$. In a thermal oscillator $Q$ has Gaussian statistics, so $\langle e^Q\rangle=e^{\langle Q^2\rangle/2}$. With $\langle Q^2\rangle=-g^2(2\bar n+1)$ and $2\bar n+1=\coth(\hbar\Omega/2kT)$,

$$\frac{\Delta_{\rm dressed}}{\Delta}=\exp\left[-\frac{\lambda}{2\hbar\Omega}\coth\frac{\hbar\Omega}{2kT}\right].$$

The bias operator $g\hbar\Omega(\hat b+\hat b^\dagger)$ has variance $\lambda\hbar\Omega\coth(\hbar\Omega/2kT)$. For trial values $\lambda=0.2$ eV and $\hbar\Omega=0.05$ eV at 300 K, the factor is 0.069, the dressed splitting, averaged with its sign over the lattice levels, is 0.04 meV, and the bias spreads by 116 meV. With damping by the many modes of an oxide, incoherent hopping is then the expected behaviour, though no rate is computed here. The bare $\Delta$ still supplies the tunnelling matrix element, $\Delta/2$, for such a rate calculation, provided the distance between the oxygen atoms hardly varies; $\Delta$ depends steeply on that distance. The numerical output below lists the remaining values.

## Computed values

```
hbar^2/2m = 2.07498e-05 eV nm^2; well quantum hbar*omega = 0.3221 eV
barrier 0.5 eV, separation 0.08 nm, site bias 50 meV
field 5.0 MV/cm, remaining bias eps = 10.000 meV
levels E0..E3 (eV): 0.149146 0.158461 0.410295 0.435927
symmetric E0..E3 (eV): 0.153525 0.154090 0.410796 0.435454
largest DVR-oscillator difference = 1.3e-15 eV
gap G at bias = 9.31518 meV = 3.4233e-04 hartree
splitting Delta at resonance = 0.564713 meV = 2.0753e-05 hartree
Delta extracted at bias = 0.565567 meV
x01 of symmetric pair = 0.037192 nm, x01/a = 0.92981
bias meV | G meV | two-state G meV | extracted Delta meV
    1.0    1.08786    1.08787   0.56472
   10.0    9.31518    9.31525   0.56557
   25.0   23.25171   23.25216   0.57009
   50.0   46.49118   46.49404   0.58665
h nm | E0 error meV | G error meV | extracted-Delta error meV
  0.016   5.19e+00  -3.48e-02  -9.21e-02
  0.013  -2.49e-01  -2.73e-02  -6.78e-02
  0.010   6.78e-03  -7.62e-04  -6.54e-04
  0.008   3.93e-05   1.13e-06  -5.48e-07
  0.006  -1.69e-09   6.38e-11  -5.39e-11
  0.005   2.11e-12  -1.39e-12  -1.31e-13
relative change of Delta: wider box 3.7e-12, shifted grid 2.0e-13
h nm | C K^2 eV | largest |E0 error| over shifts eV | predicted eV
  0.012   1.422  3.014e-04  2.729e-04
  0.010   2.048  1.422e-05  1.351e-05
  0.009   2.528  1.490e-06  1.434e-06
  0.008   3.200  7.084e-08  6.788e-08
  0.007   4.179  9.643e-10  9.252e-10
half-box nm: E0 error eV -> 0.048: 4.9e-02, 0.056: 6.6e-03, 0.064: 2.1e-04, 0.072: 1.1e-06, 0.080: 8.2e-10
symmetric well: h nm | gap centred meV | gap shifted by h/4 meV
  0.014  0.43950  1.14542
  0.013  0.49693  1.61796
  0.012  0.55866  0.56959
  0.008  0.56471  0.56471
resonance field = 6.250 MV/cm, bias = Delta within 0.0759 MV/cm; resonance/breakdown = 0.625
kT = 25.85 meV; populations: E0 0.5891, E1 0.4109, higher 3.31e-05
Delta with oxygen recoil = 0.6446 meV
Delta with barrier +0.05 eV = 0.4081 meV
Delta with separation +0.01 nm = 0.1927 meV
Lorentz factor 1.967: bias -28.67 meV, G 26.660 meV
lattice: relaxation 0.2 eV, quantum 0.05 eV, ratio 4.00
lattice factor on Delta = 0.0688, dressed Delta = 0.0389 meV
thermal spread of the bias = 115.7 meV
```
